**Third gate-voltage derivative of MOSFET saturation current**

In the ideal charge-based model with constant mobility, constant slope factor n and zero drain charge, the normalised third derivative is q/(2q+1)³, which is positive at every finite bias. Here q is the source inversion charge divided by 2nC_ox U_T, and the gate variable is v = (V_G − V_T)/(nU_T) = 2q + ln q. The program asserts this formula against finite differences of the current from v = −15 to 1000. It also asserts the derivative formulas and zero positions for mobility reduction, source resistance and velocity saturation, each acting alone. For the 180 nm example, with the carrier velocity capped abruptly at its saturation value, the three together place a zero at 4.07 times the specific current, 123 mV above threshold. Weakening all three a hundredfold moves it to 476 times the specific current. At finite drain voltage the ideal model has a zero too, at 220 mV above threshold for a drain voltage of 0.3 V. A charge-sheet calculation without charge linearisation, with a metal gate, stays positive at all six sampled charges.

## Program and output

```python
"""
Result under test: in the ideal charge-based MOSFET model with constant
mobility, constant slope factor and zero drain charge, the third derivative
of current with respect to gate voltage is q/(2q+1)^3 > 0 at every bias.
Mobility reduction, velocity saturation, source resistance or a finite drain
voltage each produce one zero.

Symbols: v = (V_G-V_T)/(n U_T), U_T = kT/e, n = slope factor;
q = source inversion charge / (2 n C_ox U_T); i = current / I_spec;
I_spec = 2 n mobility C_ox (W/L) U_T^2;
theta: local mobility = mu0/(1+theta q);
lam = 2 mu0 U_T/(v_sat L); rho = R_source I_spec/U_T.
"""
import math
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

mp.mp.dps = 40


def solve(function, guess):
    """Secant root at high precision."""
    x0 = mp.mpf(guess)
    x1 = x0 + mp.mpf("0.01")
    f0, f1 = function(x0), function(x1)
    for _ in range(80):
        if f1 == f0 or abs(x1 - x0) < mp.mpf("1e-34"):
            return x1
        x2 = x1 - f1 * (x1 - x0) / (f1 - f0)
        x0, f0, x1 = x1, f1, x2
        f1 = function(x1)
    raise RuntimeError("secant iteration did not converge")


def third_difference(function, x, h="1e-4"):
    x, h = mp.mpf(x), mp.mpf(h)
    return (function(x + 2*h) - 2*function(x + h)
            + 2*function(x - h) - function(x - 2*h)) / (2*h**3)


def ideal_charge(v):
    return mp.re(mp.lambertw(2 * mp.exp(mp.mpf(v)))) / 2


def charge_integral(q, theta):
    """Integral of (2q+1)/(1+theta q) from zero to q."""
    if theta == 0:
        return q*q + q
    t = mp.mpf(theta)
    return 2*q/t + (1 - 2/t) * mp.log(1 + t*q) / t


def channel_current(q, theta, lam):
    """Current with mean carrier velocity capped at v_sat if lam > 0."""
    total = charge_integral(q, theta)
    if lam == 0:
        return total
    b = 1 + 2/mp.mpf(lam)
    guess = (-b + mp.sqrt(b*b + 4*total)) / 2
    drain = solve(lambda d: charge_integral(d, theta) + 2*d/lam - total,
                  guess)
    return 2*drain/lam


def source_state(v, theta=0, lam=0, rho=0):
    """Source charge and current at gate voltage v."""
    q = ideal_charge(v)
    if rho != 0:
        x = solve(lambda y: 2*mp.exp(y) + y - v
                  + rho*channel_current(mp.exp(y), theta, lam), mp.log(q))
        q = mp.exp(x)
    return q, channel_current(q, theta, lam)


def third(v, theta=0, lam=0, rho=0):
    return third_difference(
        lambda u: source_state(u, theta, lam, rho)[1], v)


def h_ideal(q):
    return q / (2*q + 1)**3


def find_zero(theta=0, lam=0, rho=0):
    v = brentq(lambda u: float(third(u, theta, lam, rho)), 0, 150,
               xtol=1e-9)
    q, i = source_state(v, theta, lam, rho)
    return v, float(q), float(i)


# ---- ideal model: current from its integral, then three derivatives -----
for v in (-3, 1, 12):
    integral = mp.quad(ideal_charge, [v - 60, v - 30, v - 10, v])
    q = ideal_charge(v)
    assert abs(integral/(q*q + q) - 1) < 1e-12

for v in (-15, -5, -1, 0, 1, 3, 10, 30, 100, 1000):
    measured = third(v)
    assert measured > 0
    assert abs(measured/h_ideal(ideal_charge(v)) - 1) < 1e-6
v_peak = 0.5 + math.log(0.25)
peak = third(v_peak)
assert peak > third(v_peak - 0.2) and peak > third(v_peak + 0.2)
assert abs(peak - mp.mpf(2)/27) < 1e-7

# ---- example inputs, SI units (rough typical values) --------------------
T = 300.0
e, k_B, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e = const.hbar, const.m_e
UT = k_B*T/e
t_ox, width, length = 4e-9, 10e-6, 180e-9
N_body, n_i = 4e23, 1e16
mobility, v_sat = 0.035, 1e5
R_source, theta_volt = 20.0, 0.3
N_gate = 1e26
eps_si, eps_ox = 11.7*eps0, 3.9*eps0
C_ox = eps_ox/t_ox
gamma = math.sqrt(2*e*eps_si*N_body)/C_ox
phi = 2*UT*math.log(N_body/n_i)
n = 1 + gamma/(2*math.sqrt(phi))


def device(L):
    """I_spec and the three dimensionless parasitics for length L."""
    spec = 2*n*mobility*C_ox*width/L*UT**2
    return (spec, 2*n*UT*theta_volt, 2*mobility*UT/(v_sat*L),
            R_source*spec/UT)


I_spec, theta, lam, rho = device(length)
to_mA = 1e3*I_spec/(n*UT)**3

# ---- each parasitic alone: derivative formulas and zero positions -------
a = 4*(1 + lam)/lam**2


def velocity_sign(w, a_value):
    return (a_value + w*w)**2 - 3*w*w*(w - 1)*(a_value + w)


def formula_mobility(q):
    return (q*(1 - theta*q - 4*theta*q*q)
            / ((2*q + 1)**3*(1 + theta*q)**3))


def formula_resistance(q):
    return (q*(1 - 2*rho*q - 6*rho*q*q)
            / ((2*q + 1)**3*(1 + rho*q)**5))


def formula_velocity(q):
    w = 2*q + 1
    return ((w - 1)*velocity_sign(w, a)
            / (lam*w**3*mp.sqrt(a + w*w)**5))


cases = {
    "mobility reduction": (dict(theta=theta), formula_mobility),
    "source resistance": (dict(rho=rho), formula_resistance),
    "velocity saturation": (dict(lam=lam), formula_velocity),
}
zeros = {}
for name, (parameters, formula) in cases.items():
    signs = []
    for v in (-8, -3, 0, 2, 4, 7, 12, 20, 40, 80):
        measured = third(v, **parameters)
        q = source_state(v, **parameters)[0]
        assert abs(measured - formula(q)) < 1e-6*h_ideal(q), name
        signs.append(measured > 0)
    assert sum(s != t for s, t in zip(signs, signs[1:])) == 1
    zeros[name] = find_zero(**parameters)

q_mob = (-1 + math.sqrt(1 + 16/theta))/8
q_res = (-1 + math.sqrt(1 + 6/rho))/6
w_vel = brentq(lambda w: velocity_sign(w, a)/a**2, 1, 1000)
assert abs(zeros["mobility reduction"][1] - q_mob) < 1e-6
assert abs(zeros["source resistance"][1] - q_res) < 1e-6
assert abs(zeros["velocity saturation"][1] - (w_vel - 1)/2) < 1e-6

# The closed charge integral against direct quadrature.
for q in (0.2, 3, 20):
    direct = mp.quad(lambda y: (2*y + 1)/(1 + theta*y), [0, q])
    assert abs(direct/charge_integral(mp.mpf(q), theta) - 1) < 1e-20

# Weak velocity saturation: the zero recedes as lam^(-2/3).
small = 1e-6
a_small = 4*(1 + small)/small**2
w_small = brentq(lambda w: velocity_sign(w, a_small)/a_small**2, 1, 1e6)
assert abs((w_small - 1)/2*(6*small**2)**(1/3) - 1) < 0.01

# ---- all parasitics together, then weakened -----------------------------
combined = {s: find_zero(s*theta, s*lam, s*rho) for s in (1, 0.1, 0.01)}
assert combined[1][2] < combined[0.1][2] < combined[0.01][2]
assert combined[0.01][2] > 10
long_device = device(1e-6)
long_zero = find_zero(*long_device[1:])
assert long_zero[2] > combined[1][2]

# ---- finite drain voltage, ideal mobility -------------------------------
drain_zeros = {}
for V_D in (0.3, 1.8):
    v_d = V_D/UT

    def net_current(v):
        return source_state(v)[1] - source_state(v - v_d)[1]

    v0 = brentq(lambda v: float(third_difference(net_current, v)),
                0, v_d + 5, xtol=1e-9)
    q_s, q_d = ideal_charge(v0), ideal_charge(v0 - v_d)
    assert abs(h_ideal(q_s)/h_ideal(q_d) - 1) < 1e-5
    forward, reverse = q_s*q_s + q_s, q_d*q_d + q_d
    drain_zeros[V_D] = (v0, float(forward), float(reverse/forward))

# ---- charge sheet without linearisation, optional gate depletion --------
# Gate depletion follows the abrupt-depletion law, which is rough here.
# Charges are divided by C_ox and so expressed in volts.
kappa_gate = C_ox**2/(2*e*eps_si*N_gate)


def channel_voltage(Q, V_G, kappa):
    """Quasi-Fermi voltage at which the local inversion charge is Q."""
    A = 1 + kappa*gamma**2
    B = gamma*(1 + 2*kappa*Q)
    C = Q + kappa*Q*Q - V_G
    root_psi = (-B + mp.sqrt(B*B - 4*A*C))/(2*A)
    return (root_psi**2 - phi
            - UT*mp.log((Q*Q + 2*Q*gamma*root_psi)/(gamma**2*UT)))


def sheet_current(V_G, kappa, Q_guess):
    """Integral of charge over channel voltage, written over charge."""
    x = solve(lambda y: channel_voltage(mp.exp(y), V_G, kappa),
              mp.log(Q_guess))
    Q_s = mp.exp(x)
    return Q_s*mp.quad(lambda t: channel_voltage(Q_s*t, V_G, kappa), [0, 1])


def surface_potential(Q):
    psi = phi
    for _ in range(100):
        psi = phi + UT*math.log((Q*Q + 2*Q*gamma*math.sqrt(psi))
                                / (gamma**2*UT))
    return psi


def sheet_third(q, kappa):
    Q = 2*n*UT*q
    psi = surface_potential(Q)
    V_oxide = Q + gamma*math.sqrt(psi)
    V_G = psi + V_oxide + kappa*V_oxide**2
    slope = third_difference(lambda V: sheet_current(V, kappa, Q), V_G)
    return float(slope)*mobility*C_ox*width/length*1e3


sheet = {}
for q in (0.01, 0.25, 1, 3, 10, 15):
    ideal_value = to_mA*h_ideal(q)
    metal, depleted = sheet_third(q, 0), sheet_third(q, kappa_gate)
    assert metal > 0
    sheet[q] = (ideal_value, metal, depleted)
for q in (0.01, 0.25):
    # Allows for the body-charge variation that the ideal model omits.
    assert abs(sheet[q][1]/sheet[q][0] - 1) < 0.25

# ---- degeneracy: one subband at fixed energy, two valleys ---------------
density_unit = 2*n*C_ox*UT/e
N_2D = 2*0.19*m_e*k_B*T/(math.pi*hbar**2)
fill = density_unit/N_2D


def degenerate_current(v, q_guess):
    x = solve(lambda y: 2*mp.exp(y) - v
              + mp.log(mp.expm1(fill*mp.exp(y))/fill), mp.log(q_guess))
    q = mp.exp(x)
    thermal = q*mp.quad(lambda t: fill*q*t/(-mp.expm1(-fill*q*t)), [0, 1])
    return q*q + thermal


q_ref = combined[1][1]
degenerate_ratio = {}
for q in (0.3, q_ref, 10):
    v = 2*q + mp.log(mp.expm1(fill*q)/fill)
    value = third_difference(lambda u: degenerate_current(u, q), v)
    assert value > 0
    degenerate_ratio[q] = float(value/h_ideal(q))

# ---- other neglected effects at the combined zero -----------------------
Q_ref = 2*n*UT*q_ref
Q_body = gamma*math.sqrt(surface_potential(Q_ref))
oxide_field = (Q_ref + Q_body)/t_ox
silicon_field = (Q_ref/2 + Q_body)*C_ox/eps_si
airy_zero = -float(mp.airyaizero(1))
level = airy_zero*((hbar*e*silicon_field)**2/(2*0.916*m_e))**(1/3)
centroid = 2*level/(3*e*silicon_field)
extra_oxide = centroid*eps_ox/eps_si
decay = math.sqrt(2*0.5*m_e*3.1*e)/hbar
transmission = math.exp(-2*decay*t_ox)

# ---- printed record -----------------------------------------------------
print(f"Temperature {T:.0f} K; U_T {1e3*UT:.3f} mV")
print(f"Oxide {t_ox*1e9:.1f} nm; W {width*1e6:.0f} um; "
      f"L {length*1e9:.0f} nm")
print(f"Body doping {N_body/1e6:.1e} cm^-3; n_i {n_i/1e6:.1e} cm^-3")
print(f"Mobility {mobility*1e4:.0f} cm2/Vs; v_sat {v_sat*100:.1e} cm/s")
print(f"R_source {R_source:.0f} ohm; mobility coeff {theta_volt:.2f} 1/V")
print(f"C_ox {C_ox*100:.4f} uF/cm2; body factor {gamma:.4f} V^0.5")
print(f"2 phi_F {phi:.4f} V; slope factor n {n:.4f}")
print(f"I_spec {I_spec*1e6:.3f} uA; I_spec/(nU_T)^3 {to_mA:.2f} mA/V^3")
print(f"theta {theta:.5f}; lambda {lam:.5f}; rho {rho:.5f}")
print(f"Ideal peak: q 0.25, h {float(peak):.6f}, "
      f"{to_mA*float(peak):.3f} mA/V^3")
print("Ideal: i | q | V_G-V_T (mV) | third derivative (mA/V^3)")
for i in (0.01, 0.1, 1, 10, 100):
    q = (math.sqrt(1 + 4*i) - 1)/2
    v = 2*q + math.log(q)
    print(f"  {i:g} | {q:.5f} | {1e3*n*UT*v:.1f} | "
          f"{to_mA*float(third(v)):.4f}")
print("Zero from one cause: q | i | V_G-V_T (mV)")
for name, (v, q, i) in zeros.items():
    print(f"  {name}: {q:.4f} | {i:.3f} | {1e3*n*UT*v:.1f}")
print("All three, strength factor: q | i | V_G-V_T (mV)")
for s, (v, q, i) in combined.items():
    print(f"  {s:g}: {q:.4f} | {i:.3f} | {1e3*n*UT*v:.1f}")
print(f"Combined zero current at 180 nm {1e6*I_spec*combined[1][2]:.1f} uA")
print(f"L 1000 nm, all three: q {long_zero[1]:.4f}, i {long_zero[2]:.3f}, "
      f"{1e3*n*UT*long_zero[0]:.1f} mV")
print("Ideal, finite V_D: forward i | V_G-V_T (mV) | reverse/forward")
for V_D, (v, i, ratio) in drain_zeros.items():
    print(f"  {V_D:.1f} V: {i:.3f} | {1e3*n*UT*v:.1f} | {ratio:.2e}")
print(f"Gate doping for depletion case {N_gate/1e6:.1e} cm^-3")
print("q: ideal | charge sheet | with abrupt gate depletion (mA/V^3)")
for q, values in sheet.items():
    print(f"  {q:g}: " + " | ".join(f"{x:.4f}" for x in values))
print("Degenerate/ideal third derivative at equal q, fixed subband (ratio)")
for q, ratio in degenerate_ratio.items():
    print(f"  q {q:.3f}: {ratio:.4f}")
print(f"At combined zero: density {density_unit*q_ref/1e4:.3e} cm^-2")
print(f"2D thermal density of states {N_2D/1e4:.3e} cm^-2")
print(f"Oxide field {oxide_field/1e8:.3f} MV/cm")
print(f"Silicon effective field {silicon_field/1e8:.3f} MV/cm")
print(f"Lowest subband {1e3*level/e:.1f} meV above band edge")
print(f"Lowest-subband thickness as extra oxide {extra_oxide*1e9:.3f} nm")
print(f"Tunnelling probability, 3.1 eV, 0.5 m_e: {transmission:.1e}")
print("every check passed")
```

Printed output:

```
Temperature 300 K; U_T 25.852 mV
Oxide 4.0 nm; W 10 um; L 180 nm
Body doping 4.0e+17 cm^-3; n_i 1.0e+10 cm^-3
Mobility 350 cm2/Vs; v_sat 1.0e+07 cm/s
R_source 20 ohm; mobility coeff 0.30 1/V
C_ox 0.8633 uF/cm2; body factor 0.4221 V^0.5
2 phi_F 0.9050 V; slope factor n 1.2218
I_spec 27.415 uA; I_spec/(nU_T)^3 869.87 mA/V^3
theta 0.01895; lambda 0.10054; rho 0.02121
Ideal peak: q 0.25, h 0.074074, 64.435 mA/V^3
Ideal: i | q | V_G-V_T (mV) | third derivative (mA/V^3)
  0.01 | 0.00990 | -145.1 | 8.1213
  0.1 | 0.09161 | -69.7 | 48.1054
  1 | 0.61803 | 23.8 | 48.0851
  10 | 2.70156 | 202.1 | 8.9514
  100 | 9.51249 | 672.1 | 1.0305
Zero from one cause: q | i | V_G-V_T (mV)
  mobility reduction: 3.5091 | 15.191 | 261.3
  source resistance: 2.6416 | 9.619 | 204.0
  velocity saturation: 2.4290 | 7.785 | 181.5
All three, strength factor: q | i | V_G-V_T (mV)
  1: 1.6560 | 4.071 | 123.3
  0.1: 6.2722 | 44.990 | 457.3
  0.01: 21.3618 | 476.119 | 1449.4
Combined zero current at 180 nm 111.6 uA
L 1000 nm, all three: q 2.9551, i 11.184, 222.3 mV
Ideal, finite V_D: forward i | V_G-V_T (mV) | reverse/forward
  0.3 V: 11.618 | 220.2 | 8.28e-04
  1.8 V: 853.121 | 1919.9 | 1.69e-07
Gate doping for depletion case 1.0e+20 cm^-3
q: ideal | charge sheet | with abrupt gate depletion (mA/V^3)
  0.01: 8.1970 | 7.7560 | 7.6741
  0.25: 64.4346 | 61.5955 | 60.0059
  1: 32.2173 | 31.1710 | 29.5652
  3: 7.6082 | 8.3005 | 7.3402
  10: 0.9393 | 1.6900 | 0.9875
  15: 0.4380 | 1.0333 | 0.3715
Degenerate/ideal third derivative at equal q, fixed subband (ratio)
  q 0.300: 0.9769
  q 1.656: 0.9512
  q 10.000: 0.8837
At combined zero: density 5.637e+11 cm^-2
2D thermal density of states 4.104e+12 cm^-2
Oxide field 1.308 MV/cm
Silicon effective field 0.393 MV/cm
Lowest subband 93.6 meV above band edge
Lowest-subband thickness as extra oxide 0.530 nm
Tunnelling probability, 3.1 eV, 0.5 m_e: 6.9e-23
every check passed
```
